Oxygen supersaturation in a cooling silicon crystal

**Question**

A silicon crystal pulled from a melt in a silica crucible contains C = 8.0×10¹⁷ cm⁻³ oxygen atoms. They are interstitial: each sits near the middle of a bond between two silicon atoms. The solubility of oxygen, in equilibrium with large pieces of strain-free SiO₂, is

C*(T) = C₀ exp(−E/kT), C₀ = 9.0×10²² cm⁻³, E = 1.52 eV.

Here T is the absolute temperature and k = 8.617×10⁻⁵ eV/K. Take the law to hold up to the melting point, roughly 1414 °C. The crystal is called supersaturated when its free energy falls as oxygen leaves the solution to form oxide.

**(a)** Derive the form of the solubility law by counting the ways of placing oxygen on bond sites, and show that supersaturation means C > C*(T).

**(b)** Find the temperatures at which this crystal is supersaturated.

**(c)** Find the free energy released per precipitating oxygen atom, and the fraction of the oxygen that has precipitated at equilibrium. Evaluate both at 1000 °C.

**(d)** How accurately does the answer to (b) deserve to be quoted?

**(e)** The oxide has a surface energy σ, roughly 0.4 J/m². Find its effect on the onset for a sphere of radius 5 nm, and the critical radius at 1000 °C.

**(f)** An SiO₂ unit occupies 0.0453 nm³, a silicon atom in the crystal 0.0200 nm³. Estimate what this misfit does to the onset if room is made by emitting silicon self-interstitials, and if no room is made at all. Rough elastic constants are G = 66 GPa (shear modulus of silicon) and K = 37 GPa (bulk modulus of the oxide).

**(g)** The diffusion coefficient of oxygen is roughly D = 0.13 exp(−2.53 eV/kT) cm²/s. Does a supersaturated crystal necessarily precipitate its oxygen?

**Model answers**

**(a) The solubility law**

Each silicon atom has four bonds, each shared by two atoms, so there are two bond sites per atom. With 0.0200 nm³ per atom, the site density is M = 2/(0.0200 nm³) = 1.0×10²³ cm⁻³.

Place c oxygen atoms on the M sites of one cubic centimetre, at most one per site, and neglect their interaction. The number of arrangements is W = M!/[c!(M−c)!]. Stirling's approximation, ln n! ≈ n ln n − n, gives

ln W = M ln M − c ln c − (M−c) ln(M−c).

The linear terms have cancelled. Differentiating,

d(ln W)/dc = −ln c − 1 + ln(M−c) + 1 = ln[(M−c)/c].

Moving one atom from the oxide into the crystal costs the energy E. It also changes the vibrational entropy by an amount written k ln g, where E and g are taken as independent of temperature. The free energy change per dissolved atom is therefore

Δ = E − kT ln g − kT ln[(M−c)/c].

Equilibrium requires Δ = 0, or c/(M−c) = g exp(−E/kT). For c ≪ M the denominator is M, and

c = Mg exp(−E/kT) = C*(T), with C₀ = Mg.

The given C₀ corresponds to g = 0.90.

In the same dilute limit, Δ = E − kT ln(Mg) + kT ln c. Since kT ln C* = kT ln(Mg) − E, this becomes

Δ = kT ln(c/C*).

Dissolving an atom costs Δ, so precipitating one releases Δ. The release is positive when c > C*. With c = C, this is the condition for supersaturation.

**(b) The onset**

The slope of the logarithm of the solubility is

d(ln C*)/dT = E/(kT²) > 0.

The solubility rises steadily with temperature, so it equals C at no more than one temperature Tₛ, and the crystal is supersaturated on the cold side of it. Setting C = C₀ exp(−E/kTₛ), dividing by C₀ and taking logarithms gives −E/kTₛ = ln(C/C₀), hence

Tₛ = E/(kL), L = ln(C₀/C).

The numbers are C₀/C = 112 500 and L = 11.631, so that

Tₛ = 1.52/(8.617×10⁻⁵ × 11.631) K = 1517 K, or 1243 °C.

**The crystal is supersaturated below about 1240 °C.** Direct evaluation brackets the crossing: C* is 8.41×10¹⁷ cm⁻³ at 1250 °C, above the oxygen content, and 7.79×10¹⁷ cm⁻³ at 1240 °C, below it.

At the melting point the law gives C* = 2.6×10¹⁸ cm⁻³, about three times the oxygen content. The freshly solidified crystal is thus undersaturated, and it must cool by some 170 K before oxide becomes stable in it.

The dilute limit costs nothing here. The occupancy C/M is 8×10⁻⁶, and keeping M−c in place of M raises the onset by 0.001 K.

**(c) Driving force and precipitated fraction**

Insert the solubility law into Δ for the full oxygen content:

Δ = kT ln(C/C*) = kT [ln(C/C₀) + E/kT] = E − kTL.

Since kL = E/Tₛ,

Δ = E(1 − T/Tₛ).

The driving force grows linearly on cooling. It vanishes at Tₛ, where the energy gained by forming oxide is balanced by the entropy lost when an atom leaves the solution. At 1000 °C, or 1273 K,

Δ = 1.52 × (1 − 1273/1516.6) eV = 0.244 eV.

As oxygen leaves, the dissolved concentration c falls, and the release per further atom, kT ln(c/C*), falls with it. It reaches zero at c = C*, where precipitation stops. Conservation of oxygen then gives the precipitated fraction

f = (C − C*)/C = 1 − C*/C for T < Tₛ, and f = 0 for T ≥ Tₛ.

At 1000 °C, C* = 8.66×10¹⁶ cm⁻³ and f = 0.89. At 1200 °C the fraction is 0.29. Just below Tₛ the crystal is supersaturated, but hardly any oxygen has to leave: at 1240 °C the equilibrium fraction is 0.03.

**(d) Accuracy of the onset**

Because dL/d(ln C) = −1 at fixed C₀,

dTₛ/d(ln C) = E/(kL²) = kTₛ²/E = 130 K,

where the second form uses L = E/(kTₛ). The logarithm makes the onset insensitive to the oxygen content: 10% more oxygen raises it by 12.5 K.

At fixed C₀ and C, the onset is proportional to E, so dTₛ/dE = Tₛ/E. An increase of E by 0.02 eV, little more than one per cent, raises the onset by 20 K. If E and C₀ come from one fit to solubility data, their errors are linked, and changing E alone can overstate the uncertainty.

With C uncertain by some 10%, or E by about one per cent at fixed C₀, the result deserves to be quoted to about ten degrees, as "about 1240 °C".

**(e) Surface energy**

Let v = 0.0453/2 nm³ = 0.0227 nm³ be the oxide volume per oxygen atom. A sphere of radius r holds n = 4πr³/(3v) oxygen atoms and has area A = 4πr². Then dn = 4πr² dr/v and dA = 8πr dr, so each added atom costs the surface energy

w = σ dA/dn = 2σv/r.

Precipitation onto this sphere is favourable when Δ > w. For a cost w that does not depend on temperature, the new onset T′ follows from E(1 − T′/Tₛ) = w:

T′ = Tₛ(1 − w/E).

With σ = 0.4 J/m² = 2.50 eV/nm² and r = 5 nm, w = 0.023 eV. The onset falls by 1517 × 0.023/1.52 K, or about 23 K. As r grows, w tends to zero and the result of (b) returns.

The free energy of forming a whole sphere from the solution, whose concentration is held at C, is

F(r) = −4πr³Δ/(3v) + 4πr²σ.

Its derivative, −4πr²Δ/v + 8πrσ, vanishes at

r_c = 2σv/Δ.

There the second derivative is −8πr_cΔ/v + 8πσ = −16πσ + 8πσ = −8πσ, which is negative, so r_c marks a maximum. Smaller spheres lower their free energy by dissolving, larger ones by growing. At 1000 °C, r_c = 2 × 2.50 × 0.0227/0.244 nm, or about 0.5 nm.

Such a sphere contains only about ten SiO₂ units, so a sharp surface with a macroscopic σ is doubtful, and the radius is a scale rather than a prediction. Near Tₛ the critical radius diverges, because Δ vanishes. Supersaturation by itself therefore does not make nucleation easy.

**(f) Making room for the oxide**

*Emission of self-interstitials.* Suppose that y silicon atoms are emitted per oxygen atom, hence 2y per SiO₂ unit. One silicon atom is built into the oxide and 2y leave, which vacates 1 + 2y atomic volumes. Equating this space to the oxide volume,

(1 + 2y) × 0.0200 = 0.0453, y = 0.63.

If the self-interstitials have S times their equilibrium concentration, each one added costs kT ln S, by the same dilute-solution argument as in (a). The extra cost per oxygen atom is w = y kT ln S. This cost is proportional to T, so the onset condition must be solved afresh:

E − kTL = y kT ln S,

T′ = E/[k(L + y ln S)].

For S = 1 the cost is zero, which is the condition implicit in (b). As an illustration take S = 10. Then L + y ln S = 11.63 + 0.63 × 2.303 = 13.08, and T′ is about 1348 K, or 1075 °C. The onset has dropped by nearly 170 K, far more than the surface energy takes from it for the 5 nm sphere in (e). If S is below 1, the logarithm is negative and the onset moves up.

*No room made.* Now each SiO₂ unit is squeezed into the space of the one silicon atom it consumes. Treat the precipitate as a sphere in a hole of radius a, with both materials isotropic and linearly elastic. The unstressed oxide would have the radius a(1 + d), where

d = (0.0453/0.0200)^(1/3) − 1 = 0.313.

Let the hole open to a(1 + q). The oxide is compressed by the linear strain d − q, a volume strain 3(d − q), at an energy per unit hole volume of (9/2)K(d − q)².

In the surrounding silicon the displacement is u = qa³/r². It has the value qa at the hole, decays outwards and has zero divergence. The radial strain is du/dr = −2qa³/r³, and the two tangential strains are u/r = qa³/r³. They sum to zero, so the energy density is G times the sum of their squares, 6Gq²a⁶/r⁶. Integrating over the volume outside the hole,

∫ₐ^∞ (6Gq²a⁶/r⁶) 4πr² dr = 6Gq² × 4πa³/3.

Per unit hole volume the total energy is

U = (9/2)K(d − q)² + 6Gq².

Setting dU/dq = −9K(d − q) + 12Gq = 0 gives q = d/(1 + s), with s = 4G/(3K), and therefore d − q = sd/(1 + s). Since (9/2)Ks² = 6Gs,

U = (6Gs + 6G) d²/(1 + s)² = 6Gd²/(1 + s).

Here s = 2.38 and U = 6 × 66 × 0.313²/3.38 GPa = 11.5 GPa. The hole volume per oxygen atom is 0.0100 nm³, and 1 GPa nm³ = 6.24 eV, so w = 0.72 eV. This is three times the driving force at 1000 °C. The formula of (e) would put the onset near 530 °C.

That temperature is a scale at most. Linear elasticity is not reliable at a strain of 0.3. The pressure in the oxide, 3K(d − q), would be about 24 GPa, well above the roughly 10 GPa at which much denser forms of SiO₂ become stable, so the given oxide volume and modulus would no longer apply. Referring U to the unstressed oxide volume instead of the hole volume, a choice that would not matter for small strains, multiplies w by 2.27. It would then exceed E, leaving no onset at all, but this rescaling also inflates the energy stored in the silicon and only shows how loose the estimate is. For oxide of the given volume and stiffness, both versions say that at 1000 °C a spherical precipitate needs some relief of its strain. A thin plate can cost less, especially if the oxide yields in shear. The solubility law given here describes the fully relieved case.

**(g) Supersaturation and precipitation**

No. Supersaturation gives the direction in which the free energy falls, not the rate. Precipitates must first form. Inserting r_c into the F(r) of (e) gives the barrier 4πr_c²σ/3, which is several hundred kT at 1200 °C. Just below Tₛ, oxide can therefore hardly form without existing nuclei, however mobile the oxygen is.

Oxygen must also reach the precipitates. A suitable scale for how far it moves is √(Dt). For one hour at 1000 °C, D = 0.13 exp(−23.06) cm²/s = 1.26×10⁻¹¹ cm²/s, and

√(Dt) = √(1.26×10⁻¹¹ × 3600) cm = 2.1×10⁻⁴ cm = 2.1 µm.

The same hour gives 13 µm at 1240 °C, 0.06 µm at 700 °C and 0.0003 µm at 450 °C. The last distance is about that between neighbouring atoms. Cooling strengthens the driving force but removes the mobility. A crystal cooled quickly enough can therefore keep its oxygen in solution, supersaturated but frozen in. The estimate uses the diffusion of single atoms. In real crystals small oxygen clusters (thermal donors) still form near 450 °C within hours, faster than this D would suggest, although they take up only a small part of the oxygen.

**The model and real wafers**

An oxygen content of 8×10¹⁷ cm⁻³ is ordinary for silicon grown by the Czochralski method, where contents lie roughly between 5×10¹⁷ and 10¹⁸ cm⁻³. The content is commonly found from infrared absorption, and the calibration factors in use have differed by up to about a factor of two. C and C₀ must refer to the same calibration, since only their ratio enters Tₛ. A mismatch by a factor of two would move the onset by about 90 K. Equilibrium of the self-interstitials is a further assumption, which growing precipitates themselves disturb: a tenfold excess lowers the onset by nearly 170 K. The shift from surface energy grows as 1/r, from about 23 K at a radius of 5 nm to about 110 K at 1 nm. The figure of 1240 °C is thus the onset for large, relaxed oxide particles with self-interstitials at equilibrium, and it does not predict when precipitates will be seen. The numerical output lists the solubility and driving force at further temperatures.

Computed results

```
Solubility prefactor C0: 9.0e+22 cm^-3
Heat of solution E: 1.52 eV
Oxygen content C: 8.0e+17 cm^-3
Boltzmann constant: 8.617333e-05 eV/K
C0/C: 112500
ln(C0/C): 11.6307
Onset Ts: 1516.6 K
Onset Ts: 1243.4 C
Melting point of silicon (rough): 1414 C
Solubility at melting point: 2.59e+18 cm^-3
T (C) | C* (cm^-3) | C/C* | driving force (eV) | precipitated
1300 | 1.215e+18 | 0.658 | -0.0567 | 0.000
1250 | 8.412e+17 | 0.951 | -0.0066 | 0.000
1240 | 7.792e+17 | 1.027 | 0.0034 | 0.026
1200 | 5.678e+17 | 1.409 | 0.0435 | 0.290
1100 | 2.374e+17 | 3.370 | 0.1438 | 0.703
1000 | 8.656e+16 | 9.242 | 0.2440 | 0.892
900 | 2.657e+16 | 30.107 | 0.3442 | 0.967
Onset slope dTs/dlnC: 130.4 K
Onset shift, C up 10%: 12.5 K
Onset shift, E up 0.02 eV: 20.0 K
Bond sites M: 9.994e+22 cm^-3
Site occupancy C/M: 8.0e-06
Onset shift from finite occupancy: 0.0010 K
Oxide density (rough): 2.2 g/cm3
Volume per Si atom in silicon: 0.0200 nm3
Volume per SiO2 unit: 0.0453 nm3
Surface energy (rough): 0.4 J/m2
Critical radius at 1000 C: 0.46 nm
Chosen precipitate radius: 5.0 nm
Surface cost per O at that radius: 0.0226 eV
Onset shift at that radius: -22.6 K
Self-interstitials emitted per O: 0.63
Chosen interstitial supersaturation: 10
Onset with it: 1075 C
Shear modulus of silicon (rough): 66 GPa
Bulk modulus of oxide (rough): 37 GPa
Linear misfit without relief: 0.31
Strain cost per O without relief: 0.72 eV
Onset without relief: 526 C
Diffusion prefactor (rough): 0.13 cm2/s
Diffusion activation energy (rough): 2.53 eV
sqrt(Dt) for 1 h at 1240 C: 1.32e+04 nm
sqrt(Dt) for 1 h at 1000 C: 2.13e+03 nm
sqrt(Dt) for 1 h at 700 C: 60.8 nm
sqrt(Dt) for 1 h at 450 C: 0.33 nm
```
